# Comment on inferring hydrogen tunnelling from a curved Arrhenius plot: verification in Python

```python
"""
Result under test: upward curvature of an Arrhenius plot does not by itself
demonstrate hydrogen tunnelling. The diffusivity with an Eckart tunnelling
correction equals that of classical parallel channels whose barrier density is
dP/dE, and two channels already reproduce it closely on a finite range.
Dilute traps curve the plot the other way; saturating traps can curve it upward.

Symbols: beta = 1/(k T) in 1/eV; P(E) = transmission of V0 sech^2(x/a);
quantum = hbar*omega of the inverted barrier top in eV; kappa = ratio of the
tunnelling to the classical rate; D0 = prefactor in cm^2/s;
apparent energy = -d ln D / d beta. The parameters are rough values for
hydrogen in nickel, where the real path also passes through a metastable
tetrahedral site that this single barrier leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp, quad
from scipy.optimize import least_squares

K_B = const.k / const.e
V0 = 0.40
D0 = 5.0e-3
QUANTUM_H = 0.090
MASS_RATIO = const.physical_constants["deuteron-proton mass ratio"][0]
QUANTUM_D = QUANTUM_H / np.sqrt(MASS_RATIO)
T_COLD, T_HOT = 200.0, 500.0
energy = np.linspace(0.0, 1.6, 20001)


def beta_of(temperature):
    return 1.0 / (K_B * temperature)


def transmission(e, quantum):
    strength = (2 * V0 / quantum) ** 2
    q = np.sqrt(strength * np.maximum(e, 1e-12) / V0)
    c = np.pi * np.sqrt(strength - 0.25)
    ratio = (1 + np.exp(-2 * c)) / (1 - np.exp(-2 * np.pi * q))
    return 1 / (1 + np.exp(2 * (c - np.pi * q)) * ratio ** 2)


def transmission_from_wave(e, quantum):
    """Integrate the wave equation back from a unit transmitted wave."""
    strength = (2 * V0 / quantum) ** 2
    q = np.sqrt(strength * e / V0)
    edge = 10.0

    def slope(x, y):
        return [y[1], (strength / np.cosh(x) ** 2 - q * q) * y[0]]

    start = np.exp(1j * q * edge)
    sol = solve_ivp(slope, (edge, -edge), [start, 1j * q * start],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    incident = 0.5 * (sol.y[0, -1] + sol.y[1, -1] / (1j * q))
    return 1 / abs(incident) ** 2


P_H = transmission(energy, QUANTUM_H)
P_D = transmission(energy, QUANTUM_D)


def kappa(beta, prob=P_H):
    return beta * simpson(prob * np.exp(-beta * (energy - V0)), x=energy)


def log_tunnel(beta):
    return np.log(D0 * kappa(beta)) - beta * V0


def first_derivative(f, x, h=0.05):
    return (f(x + h) - f(x - h)) / (2 * h)


def second_derivative(f, x, h=0.2):
    return (f(x + h) - 2 * f(x) + f(x - h)) / h ** 2


# Exact transmission against a direct solution of the wave equation
for mode in (QUANTUM_H, QUANTUM_D):
    for e in (0.28, 0.36, 0.40, 0.44):
        direct = transmission_from_wave(e, mode)
        assert abs(direct / transmission(e, mode) - 1) < 1e-4

# Thermal tunnelling flux equals a positive mixture of classical barriers
barrier = 0.5 * (energy[1:] + energy[:-1])
barrier_weight = np.diff(P_H)
assert barrier_weight.min() > -1e-14
for T in (120.0, 200.0, 300.0, 500.0):
    b = beta_of(T)
    mixture = np.sum(barrier_weight * np.exp(-b * (barrier - V0)))
    assert abs(mixture / kappa(b) - 1) < 1e-5


def gauss_channels(n, beta_ref):
    """Barriers and prefactors from an n-point Gauss rule (Lanczos)."""
    w = np.maximum(barrier_weight, 0) * np.exp(-beta_ref * (barrier - V0))
    total = w.sum()
    vectors = [np.sqrt(w / total)]
    jacobi = np.zeros((n, n))
    for i in range(n):
        r = barrier * vectors[i]
        jacobi[i, i] = vectors[i] @ r
        for v in vectors:
            r = r - (v @ r) * v
        if i + 1 < n:
            size = np.linalg.norm(r)
            jacobi[i, i + 1] = jacobi[i + 1, i] = size
            vectors.append(r / size)
    nodes, modes = np.linalg.eigh(jacobi)
    shares = modes[0] ** 2
    return nodes, D0 * total * shares * np.exp(beta_ref * (nodes - V0))


def log_channels(beta, nodes, prefactors):
    return np.log(np.sum(prefactors * np.exp(-beta * nodes)))


beta_hot, beta_cold = beta_of(T_HOT), beta_of(T_COLD)
beta_ref = 0.5 * (beta_hot + beta_cold)
betas = np.linspace(beta_hot, beta_cold, 101)
log_data = np.array([log_tunnel(b) for b in betas])
models, worst = {}, {}
for n in (1, 2, 3):
    models[n] = gauss_channels(n, beta_ref)
    assert np.all(models[n][0] > 0) and np.all(models[n][1] > 0)
    log_model = np.array([log_channels(b, *models[n]) for b in betas])
    shortfall = 1 - np.exp(log_model - log_data)
    assert shortfall.min() > -1e-5  # quadrature error only
    worst[n] = shortfall.max()
assert worst[1] > 0.10 and worst[2] < 0.10 and worst[3] < 0.02
assert worst[3] < worst[2] < worst[1]
nodes, prefactors = models[2]


def log_two(beta):
    return log_channels(beta, nodes, prefactors)


def easy_share(beta):
    flux = prefactors * np.exp(-beta * nodes)
    return flux[0] / flux.sum()


curv_tunnel = second_derivative(log_tunnel, beta_ref)
curv_two = second_derivative(log_two, beta_ref)
assert abs(curv_two / curv_tunnel - 1) < 1e-3
for b in (beta_hot, beta_ref, beta_cold):
    p = easy_share(b)
    variance = p * (1 - p) * (nodes[1] - nodes[0]) ** 2
    assert abs(second_derivative(log_two, b) / variance - 1) < 1e-2
    assert second_derivative(log_tunnel, b) > 0


def ring_diffusivity(hop1, hop2, capture, release, n=80):
    """Slowest decay on a ring of sites, each with one side trap."""
    m = np.zeros((2 * n, 2 * n))
    for i in range(n):
        for step, rate in ((1, hop1), (-1, hop1), (2, hop2), (-2, hop2)):
            m[(i + step) % n, i] += rate
            m[i, i] -= rate
        m[n + i, i] += capture
        m[i, i] -= capture
        m[i, n + i] += release
        m[n + i, n + i] -= release
    decay = np.sort(np.linalg.eigvals(m).real)[::-1]
    return -decay[1] / (2 * np.pi / n) ** 2


# Tolerance covers the finite wavelength on an 80-site ring
ring_two = ring_diffusivity(1.0, 0.3, 0.0, 1.0)
ring_trap = ring_diffusivity(1.0, 0.0, 2.0, 1.0)
assert abs(ring_two / (1.0 + 4 * 0.3) - 1) < 5e-3
assert abs(ring_trap * (1 + 2.0) - 1) < 5e-3

# Dilute and saturating traps (amounts per lattice site)
BINDING, TRAPS, HYDROGEN = 0.30, 1.0e-3, 1.2e-3


def log_dilute(beta):
    return -np.log1p(TRAPS * np.exp(beta * BINDING))


def free_hydrogen(beta):
    k = np.exp(beta * BINDING)
    lin = 1 + k * (TRAPS - HYDROGEN)
    return (-lin + np.sqrt(lin ** 2 + 4 * k * HYDROGEN)) / (2 * k)


def log_saturating(beta):
    return np.log(free_hydrogen(beta) / HYDROGEN)


trap_rows = []
for T in (500.0, 400.0, 300.0, 200.0):
    b = beta_of(T)
    k = TRAPS * np.exp(b * BINDING)
    occupied = k / (1 + k)
    curve = -BINDING ** 2 * occupied * (1 - occupied)
    assert abs(second_derivative(log_dilute, b) / curve - 1) < 1e-2
    x = free_hydrogen(b)
    filled = x * np.exp(b * BINDING) / (1 + x * np.exp(b * BINDING))
    assert abs((x + TRAPS * filled) / HYDROGEN - 1) < 1e-9
    g = TRAPS * filled * (1 - filled)
    extra = -first_derivative(log_saturating, b)
    assert abs(extra / (BINDING * g / (x + g)) - 1) < 1e-3
    trap_rows.append((T, -first_derivative(log_dilute, b), extra))
assert trap_rows[0][1] < trap_rows[1][1] < trap_rows[2][1] < trap_rows[3][1]
assert trap_rows[1][2] > trap_rows[0][2]
assert trap_rows[1][2] > trap_rows[2][2] > trap_rows[3][2]


# Classical isotope ratio from the one-way thermal flux
def one_way_speed(mass):
    top = quad(lambda v: v * np.exp(-mass * v * v / 2), 0, 12)[0]
    return top / (2 * quad(lambda v: np.exp(-mass * v * v / 2), 0, 12)[0])


classical_ratio = one_way_speed(1.0) / one_way_speed(MASS_RATIO)
assert abs(classical_ratio / np.sqrt(MASS_RATIO) - 1) < 1e-7

# Neglected quantised vibrations: three well modes, two saddle modes
WELL, SADDLE = 0.090, 0.130


def vibration_factor(beta, scale=1.0):
    def mode(q):
        return (beta * q * scale / 2) / np.sinh(beta * q * scale / 2)
    return mode(SADDLE) ** 2 / mode(WELL) ** 3


def isotope_ratios(T):
    b = beta_of(T)
    tunnel = classical_ratio * kappa(b) / kappa(b, P_D)
    vib = vibration_factor(b) / vibration_factor(b, 1 / np.sqrt(MASS_RATIO))
    return tunnel, classical_ratio * vib, tunnel * vib


iso_hot, iso_cold = isotope_ratios(T_HOT), isotope_ratios(T_COLD)
assert iso_cold[0] > iso_hot[0] > classical_ratio

log_full = log_data + np.log([vibration_factor(b) for b in betas])


def misfit(p):
    return np.logaddexp(p[0] - betas * p[1], p[2] - betas * p[3]) - log_full


guess = [np.log(prefactors[0]), nodes[0], np.log(prefactors[1]), nodes[1]]
refit = least_squares(misfit, guess, x_scale="jac", max_nfev=2000)
refit_worst = np.max(np.abs(np.expm1(misfit(refit.x))))
assert refit.x[1] > 0 and refit.x[3] > 0 and refit_worst < 0.05

u = beta_cold * QUANTUM_H / 2
kappa_parabolic = u / np.sin(u)
crossover = QUANTUM_H / (2 * np.pi * K_B)
assert crossover < T_COLD
WIDTH_NM = 0.5
fraction = prefactors[0] / D0
grain_nm = 2 * WIDTH_NM / fraction
b120 = beta_of(120.0)
D120 = np.exp(log_tunnel(b120))
ratio120 = np.exp(log_tunnel(b120) - log_two(b120))
assert ratio120 > 1
length120_nm = np.sqrt(D120 * 86400) * 1e7

print(f"Barrier V0 = {V0:.2f} eV; D0 = {D0:.1e} cm2/s")
print(f"Barrier quantum: H {1e3*QUANTUM_H:.1f}, D {1e3*QUANTUM_D:.1f} meV")
print(f"Range {T_COLD:.0f} to {T_HOT:.0f} K; "
      f"reference T = {1/(K_B*beta_ref):.1f} K")
print(f"Parabolic-barrier crossover temperature = {crossover:.1f} K")
for n in (1, 2, 3):
    print(f"{n}-channel classical model matched at the reference T, worst shortfall = "
          f"{100*worst[n]:.3f} %")
print(f"Easy channel: E = {nodes[0]:.4f} eV, D = {prefactors[0]:.3e} cm2/s")
print(f"Main channel: E = {nodes[1]:.4f} eV, D = {prefactors[1]:.3e} cm2/s")
print(f"Curvature at reference: tunnelling {curv_tunnel:.4e}, "
      f"two-channel {curv_two:.4e} eV2")
print("T (K) | kappa | D tunnelling, D two-channel (cm2/s) | shortfall (%)"
      " | Ea tunnelling, Ea two-channel (eV) | easy share (%)")
for T in (500.0, 400.0, 300.0, 250.0, 200.0):
    b = beta_of(T)
    lt, l2 = log_tunnel(b), log_two(b)
    print(f"{T:.0f} | {kappa(b):.3f} | {np.exp(lt):.4e}, {np.exp(l2):.4e}"
          f" | {abs(100*(1-np.exp(l2-lt))):.3f}"
          f" | {-first_derivative(log_tunnel, b):.4f},"
          f" {-first_derivative(log_two, b):.4f} | {100*easy_share(b):.2f}")
print(f"Easy-channel prefactor / D0 = {fraction:.3e}")
print(f"Columnar grain size for {WIDTH_NM} nm boundaries, if their prefactor is that of the tunnelling law = {grain_nm:.0f} nm")
print(f"Ring test, two jump types: D = {ring_two:.4f} site2 x rate")
print(f"Ring test, traps: D/D_lattice = {ring_trap:.4f}")
print(f"Traps: binding {BINDING:.2f} eV, {TRAPS:.1e} traps and "
      f"{HYDROGEN:.1e} H per site (saturating case)")
print("T (K) | extra Ea (eV): dilute traps, saturating traps (tracer diffusivity)")
for T, dilute, saturating in trap_rows:
    print(f"{T:.0f} | {dilute:.4f}, {saturating:.4f}")
print(f"Classical D_H/D_D at every T (transition-state theory without recrossing, host atoms fixed) = {classical_ratio:.4f}")
print("D_H/D_D: tunnelling only, vibrations only, both")
print(f"500 K: {iso_hot[0]:.3f}, {iso_hot[1]:.3f}, {iso_hot[2]:.3f}")
print(f"200 K: {iso_cold[0]:.3f}, {iso_cold[1]:.3f}, {iso_cold[2]:.3f}")
print(f"Rough mode quanta: well {1e3*WELL:.0f} (three), "
      f"saddle {1e3*SADDLE:.0f} (two) meV")
print(f"Neglected vibration factor: 500 K {vibration_factor(beta_hot):.3f}, "
      f"200 K {vibration_factor(beta_cold):.3f}")
print(f"Two-channel refit with vibrations, worst error = "
      f"{100*refit_worst:.3f} %")
print(f"Refit barriers = {refit.x[1]:.4f}, {refit.x[3]:.4f} eV")
print(f"Kappa at 200 K for a parabolic barrier = {kappa_parabolic:.3f}")
print(f"Boundary binding of 0.10 eV at 200 K: factor "
      f"{np.exp(0.10*beta_cold):.0f}")
print(f"120 K: D tunnelling = {D120:.3e} cm2/s; "
      f"tunnelling/two-channel = {ratio120:.3f}")
print(f"120 K: one-day length sqrt(D t) = {length120_nm:.2f} nm")
print("all assertions hold")
```

It prints:

```
Barrier V0 = 0.40 eV; D0 = 5.0e-03 cm2/s
Barrier quantum: H 90.0, D 63.7 meV
Range 200 to 500 K; reference T = 285.7 K
Parabolic-barrier crossover temperature = 166.2 K
1-channel classical model matched at the reference T, worst shortfall = 17.744 %
2-channel classical model matched at the reference T, worst shortfall = 1.578 %
3-channel classical model matched at the reference T, worst shortfall = 0.093 %
Easy channel: E = 0.3188 eV, D = 1.060e-04 cm2/s
Main channel: E = 0.3896 eV, D = 4.220e-03 cm2/s
Curvature at reference: tunnelling 1.0712e-03, two-channel 1.0712e-03 eV2
T (K) | kappa | D tunnelling, D two-channel (cm2/s) | shortfall (%) | Ea tunnelling, Ea two-channel (eV) | easy share (%)
500 | 1.223 | 5.6850e-07, 5.6385e-07 | 0.817 | 0.3832, 0.3815 | 11.51
400 | 1.367 | 6.2354e-08, 6.2239e-08 | 0.185 | 0.3786, 0.3780 | 16.40
300 | 1.752 | 1.6700e-09, 1.6700e-09 | 0.000 | 0.3698, 0.3698 | 28.02
250 | 2.287 | 9.8750e-11, 9.8733e-11 | 0.016 | 0.3610, 0.3611 | 40.24
200 | 3.965 | 1.6508e-12, 1.6248e-12 | 1.578 | 0.3429, 0.3467 | 60.51
Easy-channel prefactor / D0 = 2.120e-02
Columnar grain size for 0.5 nm boundaries, if their prefactor is that of the tunnelling law = 47 nm
Ring test, two jump types: D = 2.1970 site2 x rate
Ring test, traps: D/D_lattice = 0.3327
Traps: binding 0.30 eV, 1.0e-03 traps and 1.2e-03 H per site (saturating case)
T (K) | extra Ea (eV): dilute traps, saturating traps (tracer diffusivity)
500 | 0.1541, 0.0739
400 | 0.2573, 0.0885
300 | 0.2973, 0.0393
200 | 0.3000, 0.0002
Classical D_H/D_D at every T (transition-state theory without recrossing, host atoms fixed) = 1.4139
D_H/D_D: tunnelling only, vibrations only, both
500 K: 1.564, 1.301, 1.439
200 K: 2.961, 1.145, 2.398
Rough mode quanta: well 90 (three), saddle 130 (two) meV
Neglected vibration factor: 500 K 0.834, 200 K 0.526
Two-channel refit with vibrations, worst error = 0.223 %
Refit barriers = 0.3219, 0.4023 eV
Kappa at 200 K for a parabolic barrier = 5.160
Boundary binding of 0.10 eV at 200 K: factor 331
120 K: D tunnelling = 2.710e-17 cm2/s; tunnelling/two-channel = 5.991
120 K: one-day length sqrt(D t) = 15.30 nm
all assertions hold
```
